**Atom–surface coefficient C3 and reference plane Z0 from response functions**

The program tests the nonretarded law E(Z) = −C3/(Z−Z0)³ + O(Z⁻⁵) for a spherical atom outside a flat solid. C3 is the integral of α(iu)(ε−1)/(ε+1) over imaginary frequency, divided by 4π; Z0 is the average of (ε d⊥ + d∥)/(ε+1) with the same integrand as weight. Here α is the atomic polarizability, ε the bulk dielectric function, d⊥ the centroid of the induced surface charge and d∥ the centroid of the change in parallel displacement. The program asserts that the response formula agrees with zero-point energies of coupled oscillators, and that C3 agrees with image charges for a perfect metal and with a pair sum for a dilute solid. It also asserts that the small-q slope of the surface response, found by integrating the field equation through a smooth edge, follows from the two d parameters. For hydrogen outside a hard-edged Thomas–Fermi metal with r_s = 3 bohr, the output gives C3 = 0.0853 hartree bohr³ and Z0 = −0.823 bohr; for a model dielectric with a soft edge, Z0 = 0.327 bohr. In both cases Z0 is asserted to match the value extrapolated from the dipole energy computed without the d expansion. At 10 bohr from the metal, the shifted law differs from that dipole energy by 0.11 %, the unshifted law by 26.6 %.

## Numerical check

```python
"""
Result under test (atomic units, Gaussian electrostatics; solid at z<0):
    E(Z) = -C3/(Z-Z0)^3 + O(Z^-5)
    C3 = 1/(4 pi)    Int_0^inf du alpha(iu) g0(iu),  g0 = (eps-1)/(eps+1)
    Z0 = 1/(4 pi C3) Int_0^inf du alpha g0 (eps*d_perp + d_par)/(eps+1)
alpha : dipole polarizability of the atom, eps : bulk dielectric function,
d_perp: centroid of the induced surface charge, d_par: centroid of dD_x/dz,
g(q,iu): surface response; external e^{qz} induces -g e^{-qz} outside.
The reference energies use g(q,iu) at finite q, without any d parameter.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import roots_laguerre, eval_genlaguerre, gammaln

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
LIGHT_SPEED = 1.0 / const.fine_structure

# ---------- hydrogen: p-type pseudo-states in a Sturmian basis ----------
nbasis = 15
x_lag, w_lag = roots_laguerre(50)
r = x_lag / 2
w_r = w_lag / 2                      # integrates F(r) exp(-2r)
value, slope = [], []                # radial functions without exp(-r)
for k in range(nbasis):
    norm = np.exp(-0.5 * (gammaln(k + 5) - gammaln(k + 1) - 5 * np.log(2)))
    p = norm * eval_genlaguerre(k, 4, 2 * r)
    dp = -2 * norm * eval_genlaguerre(k - 1, 5, 2 * r) if k else 0 * r
    value.append(r**2 * p)
    slope.append(2 * r * p + r**2 * dp - r**2 * p)
value, slope = np.array(value), np.array(slope)
overlap = (value * w_r) @ value.T
assert np.allclose(overlap, np.eye(nbasis), atol=1e-9)
hamiltonian = 0.5 * (slope * w_r) @ slope.T \
    + (value * (w_r * (1 / r**2 - 1 / r))) @ value.T
levels, vectors = np.linalg.eigh(hamiltonian)
omega = levels + 0.5                 # excitation energies from 1s
ground = 2 * r                       # 1s radial function without exp(-r)
dip2 = (vectors.T @ (value @ (w_r * r * ground)) / np.sqrt(3))**2
z2_mean = np.sum(w_r * ground**2 * r**2) / 3


def alpha(u):
    u = np.asarray(u, dtype=float)
    return np.sum(2 * omega * dip2 / (omega**2 + u[..., None]**2), axis=-1)


assert abs(alpha(0.0) - 4.5) < 1e-7
assert abs(np.sum(2 * omega * dip2) - 1) < 1e-7

# ---------- quadrature over imaginary frequency and wave number ----------
t_leg, w_leg = np.polynomial.legendre.leggauss(80)
u = 0.4 * (1 + t_leg) / (1 - t_leg)
w_u = w_leg * 0.8 / (1 - t_leg)**2
t_q, w_q = np.polynomial.legendre.leggauss(30)
x_q, w_x = 15 * (t_q + 1), 15 * w_q  # x = 2 q Z on [0, 30]


def coefficient_c3(eps):
    return np.sum(w_u * alpha(u) * (eps - 1) / (eps + 1)) / (4 * np.pi)


def plane_z0(eps, d_perp, d_par):
    weight = alpha(u) * (eps - 1) / (eps + 1)
    top = np.sum(w_u * weight * (eps * d_perp + d_par) / (eps + 1))
    return top / (4 * np.pi * coefficient_c3(eps))


def full_energy(Z, reflection):
    g = reflection(x_q[None, :] / (2 * Z), u[:, None])
    q_integral = g @ (w_x * x_q**2 * np.exp(-x_q)) / (8 * Z**3)
    return -np.sum(w_u * alpha(u) * q_integral) / np.pi


def apparent_plane(Z, energy, c3):
    return Z - (c3 / abs(energy))**(1 / 3)


# ---------- test: response formula against zero-point energies ----------
dist, a1, o1, a2, o2 = 12.0, 4.5, 0.43, 10.0, 0.30
T = np.diag([-1.0, -1.0, 2.0]) / dist**3
cross = -np.sqrt(a1 * a2) * o1 * o2 * T
modes = np.block([[o1**2 * np.eye(3), cross], [cross, o2**2 * np.eye(3)]])
e_modes = 0.5 * (np.sum(np.sqrt(np.linalg.eigvalsh(modes))) - 3 * (o1 + o2))
pol1 = a1 * o1**2 / (o1**2 + u**2)
pol2 = a2 * o2**2 / (o2**2 + u**2)
e_response = -np.sum(w_u * pol1 * pol2) * np.trace(T @ T) / (2 * np.pi)
assert abs(e_response / e_modes - 1) < 1e-3   # higher orders are neglected

# ---------- test: perfect metal against image charges ----------
s, rho, z = sp.symbols("s rho z", positive=True)   # s = 1/Z
image = s / sp.sqrt(s**2 * rho**2 + (2 + z * s)**2) - s / 4 \
    - s / (4 * (1 + z * s))
cubic = sp.simplify(sp.diff(image, s, 3).subs(s, 0) / 6)
c3_image = -float(cubic.subs({rho: np.sqrt(2 * z2_mean),
                              z: np.sqrt(z2_mean)}))
c3_perfect = np.sum(w_u * alpha(u)) / (4 * np.pi)
assert abs(c3_perfect - c3_image) < 1e-6

# ---------- test: dilute solid against a sum of pair energies ----------
c6 = 6 * np.sum(np.outer(dip2, dip2) / (omega[:, None] + omega[None, :]))


def layer(depth):
    h = 1.0 + depth                  # atom at unit height
    return quad(lambda p: 2 * np.pi * p / (p * p + h * h)**3, 0, np.inf)[0]


pair_sum = c6 * quad(layer, 0, np.inf)[0]
density_dilute = 1e-6
c3_dilute = coefficient_c3(1 + 4 * np.pi * density_dilute * alpha(u))
assert abs(c3_dilute / density_dilute / pair_sum - 1) < 1e-4

# ---------- metal: linearized time-dependent Thomas-Fermi, hard edge ----------
r_s = 3.0
density = 3 / (4 * np.pi * r_s**3)
omega_p = np.sqrt(4 * np.pi * density)
k_F = (3 * np.pi**2 * density)**(1 / 3)
beta = k_F / np.sqrt(3)
omega_s = omega_p / np.sqrt(2)


def eps_metal(freq):
    return 1 + omega_p**2 / freq**2


def d_metal(freq):
    return -beta / np.sqrt(omega_p**2 + freq**2)


def reflection_metal(q, freq):
    """Inside phi = t e^{qz} - b e^{kappa z}; unknowns (g, t, b) from
    continuity of phi and phi' and zero normal current at the edge."""
    q, freq = np.broadcast_arrays(q, freq)
    ratio = np.sqrt(q**2 + (omega_p**2 + freq**2) / beta**2) / q
    A = np.zeros(q.shape + (3, 3))
    A[..., 0, 0], A[..., 0, 1], A[..., 0, 2] = 1, 1, -1
    A[..., 1, 0], A[..., 1, 1], A[..., 1, 2] = 1, -1, ratio
    A[..., 2, 1], A[..., 2, 2] = omega_p**2, ratio * freq**2
    b = np.zeros(q.shape + (3, 1))
    b[..., 0, 0], b[..., 1, 0] = 1, -1
    return np.linalg.solve(A, b)[..., 0, 0]


c3_m = coefficient_c3(eps_metal(u))
z0_m = plane_z0(eps_metal(u), d_metal(u), 0.0)
c3_states = 0.25 * np.sum(dip2 * omega_s / (omega + omega_s))
assert abs(c3_m - c3_states) < 1e-6
app_m = [apparent_plane(Z, full_energy(Z, reflection_metal), c3_m)
         for Z in (100.0, 200.0)]
z0_m_full = 2 * app_m[1] - app_m[0]  # removes the 1/Z term
assert abs(z0_m_full - z0_m) < 1e-3

# ---------- dielectric: local response with a smooth edge ----------
width, strength, resonance = 0.5, 0.6, 0.4


def eps_diel(freq):
    return 1 + strength**2 / (resonance**2 + freq**2)


def reflection_profile(q, eps_bulk, centre=0.0):
    """Integrates Y = eps phi'/(q phi) from the bulk into the vacuum."""
    q, eps_bulk = np.broadcast_arrays(q, eps_bulk)
    qf, ef = q.ravel(), eps_bulk.ravel()

    def rhs(zz, Y):
        e = 1 + (ef - 1) / (1 + np.exp((zz - centre) / width))
        return qf * e - qf * Y**2 / e

    end = centre + 20 * width
    sol = solve_ivp(rhs, (centre - 20 * width, end), ef.copy(),
                    method="DOP853", rtol=1e-10, atol=1e-12, t_eval=[end])
    assert sol.success
    Y = sol.y[:, -1]
    return (np.exp(2 * qf * end) * (Y - 1) / (Y + 1)).reshape(q.shape)


# slope of g in q, with the edge moved so that d_par is not zero
centre = 0.5
grid = np.linspace(centre - 15, centre + 15, 60001)
middle = 0.5 * (grid[1:] + grid[:-1])
slope_rows = []
for e_bulk in (1.5, 3.25, 30.0):
    e_z = 1 + (e_bulk - 1) / (1 + np.exp((grid - centre) / width))
    d_perp = np.sum(middle * np.diff(1 / e_z)) / (1 - 1 / e_bulk)
    d_par = np.sum(middle * np.diff(e_z)) / (1 - e_bulk)
    assert abs(d_perp - centre - width * np.log(e_bulk)) < 1e-5
    assert abs(d_par - centre) < 1e-5
    q_small = np.array([1e-3, 2e-3])
    g_small = reflection_profile(q_small, e_bulk, centre)
    g_sharp = (e_bulk - 1) / (e_bulk + 1)
    quotient = (g_small / g_sharp - 1) / q_small
    slope_full = 2 * quotient[0] - quotient[1]
    slope_d = 2 * (e_bulk * d_perp + d_par) / (e_bulk + 1)
    assert abs(slope_full / slope_d - 1) < 1e-3
    slope_rows.append((e_bulk, d_perp, d_par, slope_full, slope_d))


def reflection_diel(q, freq):
    return reflection_profile(q, eps_diel(freq))


c3_d = coefficient_c3(eps_diel(u))
z0_d = plane_z0(eps_diel(u), width * np.log(eps_diel(u)), 0.0)
app_d = [apparent_plane(Z, full_energy(Z, reflection_diel), c3_d)
         for Z in (50.0, 100.0)]
z0_d_full = 2 * app_d[1] - app_d[0]
assert abs(z0_d_full - z0_d) < 2e-3

# ---------- output ----------
print(f"H static polarizability: {float(alpha(0.0)):.5f} bohr^3")
print(f"H lowest excitation energy: {omega[0]:.5f} hartree")
print(f"H mean z^2: {z2_mean:.5f} bohr^2")
print(f"retardation length c/omega_1: {LIGHT_SPEED/omega[0]:.1f} bohr")
print(f"oscillator pair, distance {dist:.0f} bohr: zero-point energy "
      f"{e_modes:.6e}, response formula {e_response:.6e} hartree")
print(f"C3 perfect metal: integral {c3_perfect:.6f}, "
      f"image charges {c3_image:.6f} hartree bohr^3")
print(f"C6 of two H atoms: {c6:.5f} hartree bohr^6")
print(f"dilute solid, C3/n: Lifshitz {c3_dilute/density_dilute:.5f}, "
      f"pair sum {pair_sum:.5f} hartree bohr^6")
print("slope of g/g0 in q, smooth edge centred at 0.5 bohr (lengths in bohr):")
for row in slope_rows:
    print("  eps %.2f  d_perp %.4f  d_par %.4f  full %.4f  from d %.4f" % row)
print(f"METAL r_s = {r_s:.1f} bohr, k_F = {k_F:.5f} bohr^-1, "
      f"beta = {beta:.5f} a.u.")
print(f"omega_p = {omega_p:.5f}, omega_s = {omega_s:.5f} hartree")
print("u (hartree), alpha (bohr^3), eps, g0, d_perp (bohr):")
for f in (0.1, 0.3, 1.0):
    e = eps_metal(f)
    print(f"  {f:.1f}  {float(alpha(f)):.4f}  {e:.4f}  "
          f"{(e-1)/(e+1):.4f}  {d_metal(f):.4f}")
print(f"metal C3: integral {c3_m:.6f}, sum over states {c3_states:.6f} "
      f"hartree bohr^3")
print(f"metal C3 converted: {c3_m*HARTREE_EV*BOHR_ANG**3:.4f} eV angstrom^3")
print(f"metal static d_perp(0): {d_metal(0.0):.4f} bohr")
print(f"metal Z0: formula {z0_m:.5f}, full energy {z0_m_full:.5f} bohr")
print(f"metal Z0 converted: {z0_m*BOHR_ANG:.4f} angstrom")
print("metal: Z (bohr), full dipole energy, -C3/Z^3, -C3/(Z-Z0)^3 (hartree),"
      " errors of the last two (%):")
for Z in (10.0, 20.0, 40.0):
    e_full = full_energy(Z, reflection_metal)
    e_bare, e_plane = -c3_m / Z**3, -c3_m / (Z - z0_m)**3
    print(f"  {Z:.0f}  {e_full:.5e}  {e_bare:.5e}  {e_plane:.5e}  "
          f"{100*(e_bare/e_full-1):.3f}  {100*(e_plane/e_full-1):.3f}")
print(f"DIELECTRIC strength {strength:.1f} hartree, resonance "
      f"{resonance:.1f} hartree, edge width {width:.1f} bohr")
print(f"dielectric eps(0): {eps_diel(0.0):.4f}")
print(f"dielectric static d_perp(0): {width*np.log(eps_diel(0.0)):.4f} bohr")
print(f"dielectric C3: {c3_d:.6f} hartree bohr^3")
print(f"dielectric Z0: formula {z0_d:.5f}, full energy {z0_d_full:.5f} bohr")
print("success")
```

Running it gives:

```
H static polarizability: 4.50000 bohr^3
H lowest excitation energy: 0.37500 hartree
H mean z^2: 1.00000 bohr^2
retardation length c/omega_1: 365.4 bohr
oscillator pair, distance 12 bohr: zero-point energy -3.994747e-06, response formula -3.994691e-06 hartree
C3 perfect metal: integral 0.250000, image charges 0.250000 hartree bohr^3
C6 of two H atoms: 6.49903 hartree bohr^6
dilute solid, C3/n: Lifshitz 3.40281, pair sum 3.40288 hartree bohr^6
slope of g/g0 in q, smooth edge centred at 0.5 bohr (lengths in bohr):
  eps 1.50  d_perp 0.7027  d_par 0.5000  full 1.2433  from d 1.2433
  eps 3.25  d_perp 1.0893  d_par 0.5000  full 1.9013  from d 1.9013
  eps 30.00  d_perp 2.2006  d_par 0.5000  full 4.2914  from d 4.2915
METAL r_s = 3.0 bohr, k_F = 0.63972 bohr^-1, beta = 0.36934 a.u.
omega_p = 0.33333, omega_s = 0.23570 hartree
u (hartree), alpha (bohr^3), eps, g0, d_perp (bohr):
  0.1  4.2503  12.1111  0.8475  -1.0613
  0.3  2.9783  2.2346  0.3817  -0.8236
  1.0  0.7424  1.1111  0.0526  -0.3504
metal C3: integral 0.085261, sum over states 0.085261 hartree bohr^3
metal C3 converted: 0.3438 eV angstrom^3
metal static d_perp(0): -1.1080 bohr
metal Z0: formula -0.82295, full energy -0.82299 bohr
metal Z0 converted: -0.4355 angstrom
metal: Z (bohr), full dipole energy, -C3/Z^3, -C3/(Z-Z0)^3 (hartree), errors of the last two (%):
  10  -6.73278e-05  -8.52614e-05  -6.72537e-05  26.636  -0.110
  20  -9.44395e-06  -1.06577e-05  -9.44335e-06  12.852  -0.006
  40  -1.25323e-06  -1.33221e-06  -1.25326e-06  6.302  0.002
DIELECTRIC strength 0.6 hartree, resonance 0.4 hartree, edge width 0.5 bohr
dielectric eps(0): 3.2500
dielectric static d_perp(0): 0.5893 bohr
dielectric C3: 0.073654 hartree bohr^3
dielectric Z0: formula 0.32697, full energy 0.32665 bohr
success
```
